# Continuum absorption at the edge of an ideal two-dimensional exciton

## The decision that hangs on this result

A calculated absorption spectrum of a quantum well can be assembled cheaply: take the independent-particle spectrum, which is a step at the gap, and add an exciton line below it. The alternative is to solve the electron–hole problem for the continuum as well, which on a uniform $k$ mesh needs very fine sampling near the band edge. The choice matters whenever a step height is used to extract a momentum matrix element or a layer's absorbance.

For an ideal two-dimensional pair the cheap construction is wrong by a factor of two at the edge. Attraction doubles the continuum absorption there, whatever the reduced mass and dielectric constant. These notes derive that factor and then ask how much of it survives in a well of finite width.

## Model and exact statement

Electron and hole move in one plane, with isotropic parabolic bands and reduced mass $\mu$. Their attraction is

$$V(r)=-\frac{e^2}{4\pi\varepsilon_0\varepsilon_r r}.$$

The form is that of the unscreened interaction; the surroundings enter through the constant $\varepsilon_r$ alone. The bands hold no free carriers, electron–hole exchange is neglected, and the interband momentum matrix element $p=\hat e\cdot\mathbf p_{cv}$ does not depend on $k$. Define

$$a=\frac{4\pi\varepsilon_0\varepsilon_r\hbar^2}{\mu e^2},\qquad \mathrm{Ry}=\frac{\hbar^2}{2\mu a^2},$$

and let $E$ be the photon energy minus the gap. The claim is that, for $E>0$ and no broadening,

$$S(E)\equiv\frac{\mathcal A(E)}{\mathcal A_{\rm free}(E)}=\frac{2}{1+e^{-2\pi\sqrt{\mathrm{Ry}/E}}},\qquad \lim_{E\to0^+}S=2 .$$

"Exactly twice" is thus a limit from above, taken after the sample has been made infinite. The bound lines below the edge are separate.

## The free-carrier step

Let the light have vector potential $A_0\hat e\cos\omega t$. The coupling is $e\mathbf A\cdot\mathbf p/m_0$, and half of the cosine drives absorption, so the matrix element has size $W=eA_0|p|/(2m_0)$.

Per unit area there are $k\,dk/2\pi$ pair states in $dk$. Since $dE=\hbar^2k\,dk/\mu$, their density is constant:

$$D=\frac{\mu}{2\pi\hbar^2}=\frac{1}{4\pi a^2\,\mathrm{Ry}} .$$

The second form uses $\mu/\hbar^2=1/(2a^2\mathrm{Ry})$. With $g$ spin channels the golden rule gives the rate $g(2\pi/\hbar)W^2D$ per area. Multiply by $\hbar\omega$ and divide by the intensity $\tfrac12 n\varepsilon_0c\,\omega^2A_0^2$, where $n$ is the refractive index:

$$\mathcal A_{\rm free}=\frac{g\,e^2|p|^2\mu}{2n\varepsilon_0c\,m_0^2\,\hbar\,(\hbar\omega)} .$$

This is a step at the gap, apart from the slow factor $1/\hbar\omega$, which cancels in $S$. The formula holds for weak absorption in a single pass.

## What the attraction changes

Light creates pairs of zero total momentum. An interacting pair state $\nu$ is a superposition of free pairs with amplitudes $\phi_\nu(\mathbf k)$. On a sample of area $F$ its relative wave function is

$$\psi_\nu(\mathbf r)=\frac1{\sqrt F}\sum_{\mathbf k}\phi_\nu(\mathbf k)e^{i\mathbf k\cdot\mathbf r}.$$

Because $W$ is the same for every $\mathbf k$, the optical matrix element is $W\sum_{\mathbf k}\phi_\nu^*=W\sqrt F\,\psi_\nu^*(0)$. The absorption per area therefore contains, in place of $D$,

$$\sum_\nu|\psi_\nu(0)|^2\,\delta(E-E_\nu)=S(E)\,D .$$

This is the Elliott formula. Without attraction $|\psi_\nu(0)|^2=1/F$ and the sum returns $D$. Physically, light makes electron and hole at the same place, and attraction raises the probability of finding them there.

## The radial wave

States with angular momentum $m\neq0$ vanish at the origin, so only $m=0$ contributes. Put $\rho=r/a$ and $E=k^2\mathrm{Ry}$, so that $k$ is now dimensionless. Since $\hbar^2/2\mu=a^2\mathrm{Ry}$ and $e^2/(4\pi\varepsilon_0\varepsilon_r)=2a\,\mathrm{Ry}$, the Schrödinger equation becomes

$$R''+\frac{R'}\rho+\Big(k^2+\frac2\rho\Big)R=0,\qquad R(0)=1 .$$

The second solution diverges logarithmically at the origin and is excluded. Write $R=e^{-ik\rho}w$. Then $R'=e^{-ik\rho}(w'-ikw)$ and $R''=e^{-ik\rho}(w''-2ikw'-k^2w)$. The terms in $k^2$ cancel:

$$w''+\Big(\frac1\rho-2ik\Big)w'+\frac{2-ik}{\rho}w=0 .$$

With $z=2ik\rho$, each derivative in $\rho$ brings a factor $2ik$. Multiplying by $\rho/(2ik)$ gives

$$z\,w_{zz}+(1-z)w_z-\beta w=0,\qquad \beta=-\frac{2-ik}{2ik}=\frac12+\frac ik .$$

This is Kummer's equation, so $R=e^{-ik\rho}M(\beta,1,2ik\rho)$.

## Its amplitude far away

For large $|z|$ with $\arg z=\pi/2$,

$$M(\beta,1,z)\to\frac{e^z z^{\beta-1}}{\Gamma(\beta)}+\frac{e^{i\pi\beta}z^{-\beta}}{\Gamma(1-\beta)} .$$

In the first term $\beta-1=-\tfrac12+i/k$, hence $|z^{\beta-1}|=|z|^{-1/2}e^{-\pi/2k}$. In the second, $|e^{i\pi\beta}|=e^{-\pi/k}$ and $|z^{-\beta}|=|z|^{-1/2}e^{+\pi/2k}$, so the product has the same size. Also $1-\beta=\beta^*$. After multiplication by $e^{-ik\rho}$ the terms are complex conjugates, as they must be for a real $R$, and

$$R\to\frac{2\,e^{-\pi/2k}}{\sqrt{2k\rho}\;|\Gamma(\frac12+\frac ik)|}\cos\Big(k\rho+\frac{\ln 2k\rho}{k}+\delta\Big).$$

The reflection formula gives $|\Gamma(\tfrac12+iy)|^2=\pi/\sin[\pi(\tfrac12+iy)]=\pi/\cosh\pi y$. The squared amplitude is therefore $b/\rho$ with

$$b=\frac{2}{\pi k}e^{-\pi/k}\cosh\frac\pi k=\frac{1+e^{-2\pi/k}}{\pi k}.$$

The free wave $J_0(k\rho)$, also equal to 1 at the origin, has $b_{\rm free}=2/(\pi k)$.

## Normalization and the factor two

Enclose the pair in a disc of radius $La$ and hold $k$ fixed while $L$ grows. The cosine squared averages to one half, so

$$\frac1{|\psi(0)|^2}=2\pi a^2\int_0^L\rho R^2d\rho=\pi a^2bL\,[1+O(\ln L/L)] .$$

A hard wall requires $kL+k^{-1}\ln(2kL)+\delta=(j+\tfrac12)\pi$ with integer $j$. Hence $dj/dk=(L/\pi)[1+O(\ln L/L)]$. With $dE=2k\,\mathrm{Ry}\,dk$ the level density is $L/(2\pi k\,\mathrm{Ry})$. Multiplying it by $|\psi(0)|^2$ removes $L$:

$$S\,D=\frac{1}{2\pi^2a^2k\,\mathrm{Ry}\,b} .$$

For $b=b_{\rm free}$ the right side is $1/(4\pi a^2\mathrm{Ry})=D$, as it should be. For the interacting pair,

$$S=\frac{b_{\rm free}}b=\frac{2}{1+e^{-2\pi/k}}=1+\tanh\Big(\pi\sqrt{\mathrm{Ry}/E}\Big).$$

As $E\to0^+$ the exponential vanishes and $S\to2$. The approach is very flat, because $2-S<2e^{-2\pi/k}$. At high energy $S\simeq1+\pi\sqrt{\mathrm{Ry}/E}$, a slow decay.

## Why two: the wave at zero energy

A shorter route shows where the number comes from. At $k=0$ the equation reads $(\rho R')'+2R=0$. Try $R=J_0(u)$ with $u=\sqrt{8\rho}$, so that $du/d\rho=4/u$. Then $\rho R'=\tfrac12uJ_0'(u)$, and

$$(\rho R')'=\frac4u\cdot\frac12\,(uJ_0')'=\frac2u(-uJ_0)=-2R ,$$

which is the equation required.

Now set $f=\sqrt\rho R$. It obeys $f''+q^2f=0$ with $q^2=k^2+2/\rho+1/(4\rho^2)$. Where $q$ varies slowly, $f$ oscillates with squared amplitude $C/q$ and constant $C$. For the free wave, $C=k\rho\cdot2/(\pi k\rho)=2/\pi$. For the zero-energy wave $q\simeq\sqrt{2/\rho}$, and

$$C=\sqrt{\frac2\rho}\;\rho\;\frac{2}{\pi\sqrt{8\rho}}=\frac1\pi .$$

At small positive $k$ this $C$ is carried outward into the region where $q\simeq k$. The variation stays slow there, since $|q'|/q^2$ is of order $k$ around $\rho\sim2/k^2$. For equal values at the origin the attracted wave thus needs half the outgoing flux, and $S=(2/\pi)/(1/\pi)=2$. Direct outward integration of the radial equation at $E=0$ gives 2.00000.

The argument also shows what the factor depends on. With $q\simeq\sqrt{2/\rho}$ the ratio $|q'|/q^2$ is about $1/\sqrt{8\rho}$, which is not small within about one Bohr length of the origin. The factor therefore depends on the form of the attraction there. Farther out, a change that is gradual on the scale of the local wavelength leaves it nearly unchanged.

## The same factor from below

For $E=-\kappa^2\mathrm{Ry}$ replace $ik$ by $\kappa$ in the algebra above: $R=e^{-\kappa\rho}w(2\kappa\rho)$, with Kummer parameter $\tfrac12-1/\kappa$. Unless the series for $w$ ends, it grows as $e^{2\kappa\rho}$ and $R$ diverges. It ends when the parameter is $-n$, with $n=0,1,2,\dots$ Hence $\kappa=1/(n+\tfrac12)$, $w$ is the Laguerre polynomial $L_n$, and

$$E_n=-\frac{\mathrm{Ry}}{(n+\frac12)^2}.$$

The recurrence $xL_n=(2n+1)L_n-(n+1)L_{n+1}-nL_{n-1}$ and the orthonormality of the $L_n$ under the weight $e^{-x}$ give $\int_0^\infty xe^{-x}L_n^2dx=2n+1$. Thus

$$\frac1{|\psi_n(0)|^2}=\frac{2\pi a^2}{4\kappa^2}(2n+1)=\pi a^2\Big(n+\frac12\Big)^3 .$$

Divided by $D$, the integrated strength of line $n$ is $4\,\mathrm{Ry}/(n+\tfrac12)^3$ in units of step height times energy. The level spacing tends to $dE_n/dn=2\,\mathrm{Ry}/(n+\tfrac12)^3$. Strength over spacing tends to 2.

The smoothed spectrum is therefore continuous through the edge: crowded lines merge into a plateau at twice the step. With half the distance between the two neighbouring levels as spacing, the ratio at finite $n$ is $2[1-(n+\tfrac12)^{-2}]^2$. For $n=10$ this is 1.964, as diagonalization also gives.

A narrow symmetric broadening leaves the value 2 at $E=0$, since both sides supply it. The broadened free step has the value $\tfrac12$ there, being zero on one side. Dividing two broadened spectra at the gap would thus give 4; the factor two has to be read against the full step height.

## Worked example: a well of GaAs type

Take rough values: $\mu=0.06\,m_0$, $\varepsilon_r=13$, $n=3.6$, gap 1.5 eV, $2|p|^2/m_0=12$ eV and $g=2$. Then $a=11.47$ nm and $\mathrm{Ry}=4.83$ meV. The lowest line lies $4\,\mathrm{Ry}=19.3$ meV below the edge with strength $32\,\mathrm{Ry}=155$ meV, so its area equals that of 155 meV of free step. The second line lies $4\,\mathrm{Ry}/9=2.15$ meV below the edge.

With $e^2/(4\varepsilon_0\hbar c)=0.0229$ the free step at the gap is

$$\mathcal A_{\rm free}=2\times0.0229\times\frac{12\times0.06}{3.6\times1.5}=0.61\,\% .$$

The absorbance just above the edge is twice this, 1.22 %. As a test of the step formula, the transition probabilities of the pair states up to 100 meV above the gap, in a box of side 10 µm, were summed after 5 ps of weak driving, 50 meV above the gap. The sum gives 0.591 %, and the formula 0.592 %.

At $E=10$ meV, $2\pi\sqrt{4.83/10}=4.37$ and $S=2/(1+e^{-4.37})=1.975$. The factor stays within 1 % of 2 up to $E=\mathrm{Ry}\,(2\pi/\ln99)^2=9.0$ meV. It is still 1.75 at 50 meV and 1.60 at 100 meV. Setting $\tanh(\pi\sqrt{\mathrm{Ry}/E})=0.1$ shows that the excess falls to 10 % near 4.7 eV, far beyond any parabolic band. In this model no usable energy window shows the bare step.

## What a real well does to the factor

**Finite width.** Let both carriers occupy the lowest state of an 8 nm well with hard walls, and average the Coulomb attraction over their densities. All other parameters are held fixed. The binding energy falls from 19.3 to 11.5 meV, the strength of the lowest line from 155 to 50 meV, and the edge factor from 2 to 1.39. The absorbance just above the edge becomes $1.39\times0.61=0.85$ %.

This is a large loss for a well that is thinner than $a$, and much of it is already present in far thinner wells. The edge factor is 1.93 at a width of $0.01\,a$, 1.75 at $0.07\,a$ (0.8 nm) and 1.49 at $0.35\,a$. Averaging over the width removes the $1/r$ singularity at short separation, where the zero-energy wave does not vary slowly. The value 2 belongs to the law $1/r$ continued to zero separation, and a long-range $1/r$ tail does not secure it.

**Broadening.** For the ideal spectrum, a Gaussian of 1 meV full width at half maximum, a rough low-temperature value, gives 2.02 steps at the edge. With 7 meV, a rough room-temperature value, the result is 1.89. The continuum side still supplies nearly its full share, since $S=1.996$ at 5 meV; the shortfall comes from the bound side, where no line lies between 2.15 and 19.3 meV.

The line shape matters too. A Lorentzian of the same 7 meV width gives 2.01 steps in all at the edge. That is no sign of an intact plateau, because more than a fifth of it is the tail of the lowest line:

$$\frac{155}{\pi}\,\frac{3.5}{19.3^2+3.5^2}=0.45\ \text{steps}.$$

**The light-hole exciton.** With hole walls of 150 meV and masses along the growth axis of $0.35\,m_0$ and $0.09\,m_0$, all rough, the confinement energies are 11.4 and 31.6 meV. If the light-hole pair has the same binding energy of 11.5 meV, its line lies $31.6-11.4-11.5\approx9$ meV above the heavy-hole edge. For light polarized in the plane I take one third of the heavy-hole strength, 16.6 meV. A Gaussian of 7 meV full width has standard deviation 2.97 meV, so the peak height is $16.6/(2.97\sqrt{2\pi})=2.2$ steps.

At the edge itself this line adds 0.03 steps. Its position, however, is a difference of rough numbers, and a shift of several meV would place it on the edge. In either case it covers part of the range in which the ideal plateau would be sought.

**Other scales.** In-plane fields must be small compared with $\mathrm{Ry}/(ea)=0.0042$ MV/cm, and more so for the weakly bound lines near the edge. Carrier densities must be small compared with $1/(\pi a^2)=2.4\times10^{11}$ cm$^{-2}$, or screening and band filling enter. The thermal energy at 300 K, 25.9 meV, exceeds the binding energy. With empty bands this does not enter $S$ directly, but it goes with the larger linewidth. Coupling across the gap changes the masses by a relative order of $9.0\ \text{meV}/1.5\ \text{eV}=0.6$ % over the plateau. Mixing of heavy and light holes, which lie only about 20 meV apart here, matters more: in a four-band estimate with hole walls of 150 meV, averaged over in-plane direction (axial approximation), the hole mass taken from the slope of the band rises by about a fifth, and the reduced mass by about 5 %, over the same range. The rise depends on direction: about 13 % and 3.5 % along [100], about 28 % and 7 % along [110]. With hard walls the direction-averaged rises are only about 6 % and 2 %.

**Comparison with the real case.** GaAs wells of about this width have heavy-hole binding energies of roughly 10 meV. The finite-width model is in that range, and the ideal value of 19.3 meV is far from typical. For this well, giving up the assumption of zero thickness moves the edge factor from 2 to about 1.4. The reduced mass matters less for this factor, but it is also rough: $0.06\,m_0$ implies a hole mass above $0.5\,m_0$, while an in-plane heavy-hole mass near $0.11\,m_0$, the value without band mixing, gives $\mu\approx0.042\,m_0$. The binding energy is then 8.9 meV, the edge factor 1.44 and the free step 0.43 %. Penetration into the barriers and valence-band mixing are left out of these estimates. In an atomically thin semiconductor the layer's own polarization changes the attraction at short distance, so 2 cannot be assumed there either. The zero-energy wave must be computed with the actual interaction.

## Consequences for a calculation

The order of limits becomes a convergence condition. In a disc of radius $La$ the $m=0$ levels are spaced by $2\pi k\,\mathrm{Ry}/L$. At $E=\mathrm{Ry}/2$, or 2.4 meV, a spacing of 0.5 meV requires

$$L=\frac{2\pi\times0.707\times4.83}{0.5}\approx43,\qquad La\approx0.5\ \mu\text{m}.$$

This is the leading estimate for large $L$. The logarithmic phase widens the spacing to 0.57 meV at $L=43$, so about $L=49$ is needed. A uniform $k$ mesh of matching fineness corresponds to a supercell about 1 µm across. If a mesh is so coarse that the continuum breaks into separate peaks, a broadening wide enough to hide them can also mix in the bound lines near the edge.

A suitable basis does not avoid the large extent, but makes it cheap. With 600 Laguerre functions, which reach out to about $1200\,a$, and a Gaussian of standard deviation $0.05\,\mathrm{Ry}$, the ratio of interacting to free absorption at $E=\mathrm{Ry}/2$ came out as 1.9993; the formula gives 1.9997.

For a well described by this model, the choice posed at the start can be settled as follows. If the step height near the edge is to be interpreted, the continuum needs the electron–hole attraction. The ideal factor 2 is a limit, not a ready correction for real GaAs wells: even at a width of $0.02\,a$, here 0.23 nm and less than one GaAs monolayer (0.28 nm), the factor is 1.89. It has to be computed from each well's own averaged attraction. To read it from a measured spectrum, no other exciton line may fall in the window, and the linewidth matters most at the edge itself. For the ideal spectrum with Gaussian broadening of up to 7 meV, the value at the edge is off by up to about 6 %, upward or downward depending on the width, while 5 meV above the edge it is almost unchanged. Lorentzian tails of the lowest line reach farther. The main values are in the numerical output below.

## Values computed for the example and the checks

```
Reduced mass (rough input): 0.06 m0
Dielectric constant (rough input): 13.0
Refractive index (rough input): 3.6
Gap (rough input): 1.50 eV
Momentum energy 2|e.p|^2/m0 (rough input): 12.0 eV
Spin factor: 2
Well width (input): 8.0 nm
Bohr length a: 11.47 nm
Rydberg Ry: 4.830 meV
Ideal 2D binding energy: 19.32 meV
Second line below edge: 2.15 meV
Lowest line strength / step: 154.6 meV
Free step absorbance at gap: 0.611 %
Absorbance just above edge, attraction on: 1.223 %
Free absorbance 50 meV above gap, formula: 0.592 %
Same from time evolution: 0.591 %
Edge factor from zero-energy wave: 2.00000
S at 1 meV above edge: 2.00000
S at 5 meV above edge: 1.99585
S at 10 meV above edge: 1.97494
S at 50 meV above edge: 1.75153
S at 100 meV above edge: 1.59828
S within 1% of 2 up to: 9.03 meV
Diagonalization, continuum ratio at E=0.5 Ry: 1.9993
Strength/spacing below edge, n=10: 1.9639 steps
Cold linewidth FWHM (rough input): 1.0 meV
Warm linewidth FWHM (rough input): 7.0 meV
Gaussian-broadened edge, cold: 2.0151 steps
Gaussian-broadened edge, warm: 1.8914 steps
Lorentzian tail of lowest line, warm: 0.447 steps
Finite width: binding energy: 11.50 meV
Finite width: line strength / step: 49.8 meV
Finite width: edge factor: 1.3854
Hole wall height (rough input): 150 meV
Heavy-hole mass along z (rough input): 0.35 m0
Light-hole mass along z (rough input): 0.09 m0
Heavy-hole confinement: 11.36 meV
Light-hole confinement: 31.64 meV
Light-hole line minus heavy-hole edge: 8.79 meV
Light-hole line at that edge, warm: 0.03 steps
Field scale Ry/(e a): 0.00421 MV/cm
Density scale 1/(pi a^2): 2.42e+11 cm^-2
Temperature (input): 300 K
Thermal energy: 25.85 meV
Nonparabolicity scale, 1% range / gap: 0.60 %
```
